# Trapping and Recombination Rates at Finite Trap Density: verification in Python

```python
# Result under test: small departures from equilibrium of a semiconductor with
# N one-electron traps per volume decay at two nonzero rates
#   rate = [S +- sqrt(S^2 - 4 D)] / 2,
#   S = cn*(n0 + n1 + N*(1-f)) + cp*(p0 + p1 + N*f),
#   D = cn*cp*N*(n0 + p0 + N*f*(1-f)).
# n0, p0: equilibrium electron and hole densities; f: equilibrium trap filling;
# cn, cp: capture coefficients; n1, p1: emission densities (n1*p1 = n0*p0).
# Densities are in cm^-3, capture coefficients in cm^3/s, rates in 1/s.
import numpy as np
import sympy as sp
from mpmath import mp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm

mp.dps = 40


def kinetics(n, p, m, cn, cp, N, n1, p1):
    """Time derivatives of electrons, holes and filled traps, no generation."""
    electron_capture = cn * (n * (N - m) - n1 * m)
    hole_capture = cp * (p * m - p1 * (N - m))
    return [-electron_capture, -hole_capture, electron_capture - hole_capture]


def case_from_filling(cn, cp, N, n0, p0, f):
    cn, cp, N, n0, p0, f = [mp.mpf(v) for v in (cn, cp, N, n0, p0, f)]
    return dict(cn=cn, cp=cp, N=N, n0=n0, p0=p0, f=f,
                n1=n0 * (1 - f) / f, p1=p0 * f / (1 - f))


def kinetic_parameters(c):
    return [c[k] for k in ("cn", "cp", "N", "n1", "p1")]


def jacobian(c):
    """Central differences; exact because the kinetics is linear in each variable."""
    x0 = [c["n0"], c["p0"], c["N"] * c["f"]]
    J = mp.matrix(3, 3)
    for j in range(3):
        h = x0[j] / 2
        up, down = list(x0), list(x0)
        up[j] += h
        down[j] -= h
        fu = kinetics(*up, *kinetic_parameters(c))
        fd = kinetics(*down, *kinetic_parameters(c))
        for i in range(3):
            J[i, j] = (fu[i] - fd[i]) / (2 * h)
    return J


def numerical_modes(c):
    """Fast and slow rates, and hole/electron ratio in each mode, from the full system."""
    E, V = mp.eig(jacobian(c))
    order = sorted(range(3), key=lambda k: abs(E[k]))
    zero, slow, fast = order
    assert abs(E[zero]) < mp.mpf(10)**-25 * abs(E[fast])
    ratios = []
    for k in (fast, slow):
        assert abs(mp.im(E[k])) < mp.mpf(10)**-20 * abs(E[k])
        vn, vp, vm = V[0, k], V[1, k], V[2, k]
        size = abs(vn) + abs(vp) + abs(vm)
        assert abs(vp - vn - vm) < mp.mpf(10)**-15 * size
        ratios.append(mp.re(vp / vn))
    return -mp.re(E[fast]), -mp.re(E[slow]), ratios[0], ratios[1]


def exchange_rates(c):
    a = c["cn"] * c["N"] * (1 - c["f"])
    b = c["cn"] * (c["n0"] + c["n1"])
    d = c["cp"] * c["N"] * c["f"]
    e = c["cp"] * (c["p0"] + c["p1"])
    return a, b, d, e


def formula_rates(c):
    S = sum(exchange_rates(c))
    f = c["f"]
    D = c["cn"] * c["cp"] * c["N"] * (c["n0"] + c["p0"] + c["N"] * f * (1 - f))
    fast = (S + mp.sqrt(S * S - 4 * D)) / 2
    return fast, D / fast, S, D


def dilute_rate(c):
    top = c["cn"] * c["cp"] * c["N"] * (c["n0"] + c["p0"])
    return top / (c["cn"] * (c["n0"] + c["n1"]) + c["cp"] * (c["p0"] + c["p1"]))


def pulse_response(c, t):
    """Electron and hole excess after a unit pulse that leaves the traps unchanged."""
    a, b, d, e = [float(v) for v in exchange_rates(c)]
    fast, slow = [float(v) for v in formula_rates(c)[:2]]
    out = []
    for g in (a, d):
        fast_part = (g - slow) / (fast - slow)
        out.append(fast_part * np.exp(-fast * t) + (1 - fast_part) * np.exp(-slow * t))
    return np.array(out)


def close(x, y, tol):
    return abs(x - y) <= tol * abs(y)


# ---- symbolic characteristic polynomial from the nonlinear kinetics ----
n, p, m, x = sp.symbols("n p m x")
cn, cp, N, n0, p0, f, n1, p1 = sp.symbols("cn cp N n0 p0 f n1 p1", positive=True)
Jsym = sp.Matrix(kinetics(n, p, m, cn, cp, N, n1, p1)).jacobian([n, p, m])
balance = {n1: n0 * (1 - f) / f, p1: p0 * f / (1 - f)}
Jsym = Jsym.subs({n: n0, p: p0, m: N * f}).subs(balance)
Ssym = (cn * (n0 + n1 + N * (1 - f)) + cp * (p0 + p1 + N * f)).subs(balance)
Dsym = cn * cp * N * (n0 + p0 + N * f * (1 - f))
char_poly = (x * sp.eye(3) + Jsym).det()
assert sp.simplify(char_poly - x * (x**2 - Ssym * x + Dsym)) == 0

# ---- random cases: rates, mode signs, bounds, pulse, and both limits ----
rng = np.random.default_rng(7)
for _ in range(60):
    v = 10 ** rng.uniform(-1, 1, 5)
    fill = rng.uniform(0.03, 0.97)
    c = case_from_filling(*v, fill)
    fast, slow, ratio_fast, ratio_slow = numerical_modes(c)
    F, L, S, D = formula_rates(c)
    assert close(F, fast, 1e-15) and close(L, slow, 1e-15)
    assert fast > slow > 0 and ratio_slow > 0 and ratio_fast < 0
    a, b, d, e = exchange_rates(c)
    assert slow < min(a + b, d + e) and fast > max(a + b, d + e)
    r = D / S**2
    assert r < slow * S / D - 1 < 4 * r
    Jf = np.array(jacobian(c).tolist(), dtype=float)
    for t in (1 / float(fast), 5 / float(fast)):
        direct = expm(Jf * t) @ np.array([1.0, 1.0, 0.0])
        assert np.allclose(direct[:2], pulse_response(c, t), rtol=0, atol=1e-9)
    few = case_from_filling(v[0], v[1], v[2] * 1e-12, v[3], v[4], fill)
    fast, slow = numerical_modes(few)[:2]
    a, b, d, e = exchange_rates(few)
    assert close(slow, dilute_rate(few), 1e-5) and close(fast, b + e, 1e-5)
    trapping = case_from_filling(v[0], v[1] * 1e-12, v[2], v[3], v[4], fill)
    fast, slow = numerical_modes(trapping)[:2]
    a, b, d, e = exchange_rates(trapping)
    assert close(fast, a + b, 1e-5) and close(slow, d + e * a / (a + b), 1e-5)

# ---- boron-doped silicon with a deep donor-like centre: rough typical inputs ----
k_eV = const.k / const.e
GAP, NC300, NV300 = 1.12, 2.9e19, 3.1e19
ACCEPTORS, TRAPS, LEVEL = 1e15, 1e14, 0.40
CN, CP = 5e-7, 1e-9


def silicon_case(traps, level, T=300.0):
    """Equilibrium from neutrality; traps are positive when empty; level is above Ev."""
    kT = mp.mpf(k_eV * T)
    scale = mp.mpf(T / 300.0)**1.5
    p1v = NV300 * scale * mp.exp(-level / kT)
    n1v = NC300 * scale * mp.exp(-(GAP - level) / kT)
    low, high = mp.mpf(1), mp.mpf(3 * ACCEPTORS)
    for _ in range(170):
        mid = (low + high) / 2
        charge = mid + traps * mid / (mid + p1v) - ACCEPTORS - n1v * p1v / mid
        low, high = (mid, high) if charge < 0 else (low, mid)
    holes = (low + high) / 2
    return dict(cn=mp.mpf(CN), cp=mp.mpf(CP), N=mp.mpf(traps), n0=n1v * p1v / holes,
                p0=holes, f=p1v / (holes + p1v), n1=n1v, p1=p1v)


def show(label, value, unit=""):
    print(f"{label}: {float(value):.4g} {unit}".rstrip())


deep = silicon_case(TRAPS, LEVEL)
fast, slow, ratio_fast, ratio_slow = numerical_modes(deep)
F, L, S, D = formula_rates(deep)
assert close(F, fast, 1e-12) and close(L, slow, 1e-12)
a, b, d, e = exchange_rates(deep)

print("INPUTS (round, roughly typical; T = 300 K)")
print(f"gap {GAP} eV, NC {NC300:.2g}, NV {NV300:.2g} cm^-3")
print(f"acceptors {ACCEPTORS:.1e}, traps {TRAPS:.1e} cm^-3")
print(f"level above Ev {LEVEL} eV; cn {CN:.1e}, cp {CP:.1e} cm^3/s")
print("DEEP LEVEL")
print(f"n0 {float(deep['n0']):.4g}, p0 {float(deep['p0']):.4g} cm^-3")
print(f"n1 {float(deep['n1']):.4g}, p1 {float(deep['p1']):.4g} cm^-3")
show("equilibrium filling f", deep["f"])
print(f"a {float(a):.4g}, b {float(b):.4g} 1/s")
print(f"d {float(d):.4g}, e {float(e):.4g} 1/s")
print(f"S {float(S):.4g} 1/s, D {float(D):.4g} 1/s^2")
show("r = D/S^2", D / S**2)
print(f"fast rate {float(fast):.4g} 1/s, time {1e9/float(fast):.4g} ns")
print(f"slow rate {float(slow):.4g} 1/s, time {1e6/float(slow):.4g} us")
show("estimate D/S", D / S, "1/s")
show("exact slow rate/(D/S) - 1", slow * S / D - 1)
show("hole/electron ratio, fast mode", ratio_fast)
show("hole/electron ratio, slow mode", ratio_slow)
show("dilute-formula lifetime", 1e9 / dilute_rate(deep), "ns")

# ---- full nonlinear decay after a light pulse against the linear formula ----
pars = [float(v) for v in kinetic_parameters(deep)]
x0 = np.array([float(deep["n0"]), float(deep["p0"]), float(deep["N"] * deep["f"])])
times = np.unique(np.concatenate([[2e-8, 1e-7, 1e-6], np.geomspace(1e-9, 5e-6, 80)]))


def nonlinear_decay(pulse):
    sol = solve_ivp(lambda t, y: kinetics(*(x0 + y), *pars), (0, 5.1e-6),
                    [pulse, pulse, 0.0], method="DOP853", t_eval=times,
                    rtol=1e-9, atol=1e-9 * pulse)
    assert sol.success
    return sol.y[:2] / pulse


PULSE = 1e12
linear = pulse_response(deep, times)
large = nonlinear_decay(PULSE)
error_large = np.max(np.abs(large - linear))
error_small = np.max(np.abs(nonlinear_decay(PULSE / 10) - linear))
assert error_large < 0.02 and 9 < error_large / error_small < 11
print(f"PULSE {PULSE:.1e} cm^-3: remaining fraction, linear / nonlinear")
for t in (2e-8, 1e-7, 1e-6):
    i = int(np.argmin(np.abs(times - t)))
    print(f"t {t*1e9:.0f} ns: electrons {linear[0,i]:.4f} / {large[0,i]:.4f},"
          f" holes {linear[1,i]:.4f} / {large[1,i]:.4f}")
show("largest linearization error, pulse as above", error_large)
show("same for a pulse ten times smaller", error_small)
MU_N, MU_P = 1400.0, 450.0
amp_n = float((a - slow) / (fast - slow))
amp_p = float((d - slow) / (fast - slow))
print(f"fast amplitudes: electrons {amp_n:.4f}, holes {amp_p:.4f}")
print(f"rough mobilities: electrons {MU_N:.0f}, holes {MU_P:.0f} cm2/Vs")
show("fast share of conductance", (MU_N * amp_n + MU_P * amp_p) / (MU_N + MU_P))

# ---- trap density decides what the fast mode is ----
print("SWEEP: traps cm^-3 | fast | slow | dilute 1/s | fast electron share")
sweep = {}
for traps in (1e10, 1e11, 1e12, 1e13, 1e14):
    c = silicon_case(traps, LEVEL)
    fs, sl = numerical_modes(c)[:2]
    share = round(float((exchange_rates(c)[0] - sl) / (fs - sl)), 3) + 0.0
    sweep[traps] = (float(sl), float(dilute_rate(c)), share)
    print(f"{traps:.0e} | {float(fs):.4g} | {float(sl):.4g} |"
          f" {sweep[traps][1]:.4g} | {share:.3f}")
assert close(sweep[1e10][0], sweep[1e10][1], 0.01) and sweep[1e10][2] < 0.01
assert sweep[1e14][1] > 10 * sweep[1e14][0] and sweep[1e14][2] > 0.9

# ---- same couplings, level near the conduction band: release competes ----
DEPTH = 0.25
shallow = silicon_case(TRAPS, GAP - DEPTH)
fs, sl = numerical_modes(shallow)[:2]
a2, b2, d2, e2 = exchange_rates(shallow)
weighted = d2 + e2 * a2 / (a2 + b2)
assert close(sl, weighted, 0.01) and close(fs, a2 + b2, 0.01)
print(f"LEVEL {DEPTH} eV BELOW Ec")
print(f"a {float(a2):.4g}, b {float(b2):.4g}, e {float(e2):.4g} 1/s")
show("trapped share a/(a+b)", a2 / (a2 + b2))
print(f"fast time {1e9/float(fs):.4g} ns, slow time {1e6/float(sl):.4g} us")
print(f"weighted estimate {1e6/float(weighted):.4g} us,"
      f" dilute {1e6/float(dilute_rate(shallow)):.4g} us")

# ---- size of neglected effects for the deep level ----
hole_density = float(deep["p0"])
kT = k_eV * 300.0
EPS_R, AUGER, RADIATIVE = 11.7, 1e-30, 5e-15
SURFACE_V, WAFER, BORON_DEPTH, BARRIER = 10.0, 0.02, 0.045, 0.05
relax = EPS_R * const.epsilon_0 / 100 / (const.e * MU_P * hole_density)
spin = silicon_case(TRAPS, LEVEL - kT * np.log(2.0))
hot = silicon_case(TRAPS, LEVEL, 350.0)
print("NEGLECTED EFFECTS, DEEP LEVEL (rough coefficients)")
print(f"dielectric relaxation {relax*1e12:.3g} ps (eps_r {EPS_R})")
print(f"Auger {AUGER*hole_density**2:.3g} 1/s (C {AUGER:.0e} cm^6/s)")
print(f"radiative {RADIATIVE*hole_density:.3g} 1/s (B {RADIATIVE:.0e} cm^3/s)")
print(f"surfaces {2*SURFACE_V/WAFER:.3g} 1/s ({SURFACE_V:.0f} cm/s, {WAFER*1e4:.0f} um)")
show("electron diffusion length", 1e4 * np.sqrt(MU_N * kT / float(a)), "um")
show("degeneracy p0/NV", hole_density / NV300)
neutral = 4 * hole_density / NV300 * np.exp(BORON_DEPTH / kT)
print(f"neutral boron fraction {neutral:.3g} (depth {BORON_DEPTH} eV)")
show("slow-rate factor, p1 doubled by spin", numerical_modes(spin)[1] / slow)
show("slow-rate factor at 350 K, fixed cn, cp", numerical_modes(hot)[1] / slow)
activation = np.exp(BARRIER / k_eV * (1 / 300.0 - 1 / 350.0))
print(f"cp factor at 350 K for a {BARRIER} eV barrier {activation:.3g}")
print("OK")
```

Output:

```
INPUTS (round, roughly typical; T = 300 K)
gap 1.12 eV, NC 2.9e+19, NV 3.1e+19 cm^-3
acceptors 1.0e+15, traps 1.0e+14 cm^-3
level above Ev 0.4 eV; cn 5.0e-07, cp 1.0e-09 cm^3/s
DEEP LEVEL
n0 1.528e+05, p0 9.007e+14 cm^-3
n1 2.328e+07, p1 5.911e+12 cm^-3
equilibrium filling f: 0.00652
a 4.967e+07, b 11.71 1/s
d 652, e 9.066e+05 1/s
S 5.058e+07 1/s, D 4.506e+13 1/s^2
r = D/S^2: 0.01761
fast rate 4.967e+07 1/s, time 20.13 ns
slow rate 9.072e+05 1/s, time 1.102 us
estimate D/S: 8.909e+05 1/s
exact slow rate/(D/S) - 1: 0.01826
hole/electron ratio, fast mode: -0.01859
hole/electron ratio, slow mode: 4.163e+06
dilute-formula lifetime: 20.13 ns
PULSE 1.0e+12 cm^-3: remaining fraction, linear / nonlinear
t 20 ns: electrons 0.3703 / 0.3716, holes 0.9934 / 0.9934
t 100 ns: electrons 0.0070 / 0.0072, holes 0.9301 / 0.9301
t 1000 ns: electrons 0.0000 / 0.0000, holes 0.4112 / 0.4109
largest linearization error, pulse as above: 0.001615
same for a pulse ten times smaller: 0.0001612
fast amplitudes: electrons 1.0000, holes -0.0186
rough mobilities: electrons 1400, holes 450 cm2/Vs
fast share of conductance: 0.7522
SWEEP: traps cm^-3 | fast | slow | dilute 1/s | fast electron share
1e+10 | 1.006e+06 | 4971 | 4971 | 0.000
1e+11 | 1.006e+06 | 4.971e+04 | 4.971e+04 | 0.000
1e+12 | 1.005e+06 | 4.97e+05 | 4.971e+05 | 0.000
1e+13 | 4.97e+06 | 9.96e+05 | 4.97e+06 | 1.000
1e+14 | 4.967e+07 | 9.072e+05 | 4.967e+07 | 1.000
LEVEL 0.25 eV BELOW Ec
a 5e+07, b 9.153e+08, e 9e+05 1/s
trapped share a/(a+b): 0.0518
fast time 1.035 ns, slow time 21.47 us
weighted estimate 21.45 us, dilute 20.36 us
NEGLECTED EFFECTS, DEEP LEVEL (rough coefficients)
dielectric relaxation 16 ps (eps_r 11.7)
Auger 0.811 1/s (C 1e-30 cm^6/s)
radiative 4.5 1/s (B 5e-15 cm^3/s)
surfaces 1e+03 1/s (10 cm/s, 200 um)
electron diffusion length: 8.536 um
degeneracy p0/NV: 2.905e-05
neutral boron fraction 0.000663 (depth 0.045 eV)
slow-rate factor, p1 doubled by spin: 1.008
slow-rate factor at 350 K, fixed cn, cp: 1.082
cp factor at 350 K for a 0.05 eV barrier 1.32
OK
```
